# Does a vertical Sawyer-Tower offset prove static polarization in graded ferroelectrics?

## Question

I am thinking about a 10 nm ferroelectric film based on doped HfO2, with its composition graded through the thickness. It is in series with a 100 nF reference capacitor in a Sawyer-Tower circuit, driven by a sine of amplitude 2.5 V at 1 kHz. Suppose the loop closes but sits far above zero, by several times its own height, and moves equally far below zero when the film is turned over.

The vertical axis is charge per area, and the gradient singles out a direction. May I read the displacement of the loop as a static polarization caused by the gradient? If not, what sets it, and how could I tell?

## Answer

No, not from the offset alone. The circuit records changes of the film's displacement, while the dc level of its output is set by the film's state when the capacitor was zeroed and, in the long run, by dc currents. Leakage that differs between the two polarities can charge the reference capacitor and lift the loop. This does not show that the film lacks a static polarization, only that the offset does not measure it.

### What the circuit records

Let the film have area $A$ and the reference capacitor $C_0$ carry the voltage $V_r$. The film voltage is $V_f=V-V_r$, and the plotted quantity is $P_{app}=C_0V_r/A$. Current from the source through the film towards $C_0$ counts as positive, and so does a displacement $D$ in that direction. By "offset" I mean the cycle mean of $V_r$ or $P_{app}$.

The node between film and capacitor touches one plate of each. These carry $-AD$ and $+C_0V_r$, so the node charge is

$$q=C_0V_r-AD .$$

If the readout draws no bias current, it changes only by conduction, through the film with leakage density $J$ and through whatever resistance $R_0$ bleeds the capacitor:

$$\frac{dq}{dt}=AJ(V_f)-\frac{V_r}{R_0}.$$

Add a constant $D_s$ to $D$ and subtract $AD_s$ from $q$. Then $C_0V_r=q+AD$ is unchanged, and so is $dq/dt$. A constant polarization is therefore invisible once the node charge has compensated it.

### Without leakage

**No bleed.** With $J=0$ and $R_0\to\infty$, $q$ is constant. If the capacitor was shorted at $t=0$, then $q=-AD(0)$ and

$$P_{app}(t)=D(t)-D(0).$$

The offset $\langle D\rangle-D(0)$ depends on the state at zeroing. I simulated the circuit with a film that has a built-in field. Zeroing it at $+15$ and at $-15$ μC/cm² gave offsets of $-13.0$ and $+16.7$ μC/cm²: two answers for one film. If $D(0)$ lies within the range of the later loop, such an offset cannot exceed the full loop height.

**With bleed.** In a periodic steady state $q$ returns to its value after each period, so the average of $dq/dt$ vanishes:

$$\frac{\langle V_r\rangle}{R_0}=A\langle J(V_f)\rangle .$$

With $J=0$ the offset is zero, whatever $\langle D\rangle$ is. For a 50 kΩ bleed the simulated film had $\langle D\rangle=1.87$ μC/cm², and the mean reading was zero to the printed digits. The midpoint between the loop's extremes was at $-1.37$ μC/cm², because an imprinted loop spends unequal times in its two states. Mean and midpoint must not be confused when an offset is small.

### Is the gradient enough?

The simulated film has three equally thick layers with different remanences. Continuity of $D$ gives the field $E_i=(D-P_i)/\varepsilon$ in layer $i$. Averaging over the layers, with $\bar P$ the mean of the $P_i$ and $d$ the film thickness, gives

$$\frac{V_f}{d}=\frac{D-\bar P}{\varepsilon},\qquad E_i=\frac{V_f}{d}+\frac{\bar P-P_i}{\varepsilon}.$$

Each polarization then follows

$$\rho\dot P_i=E_i+E_b+\alpha_iP_i-\beta_iP_i^3,$$

where $\rho$ is a viscosity and $E_b$ a built-in field acting on the polarization.

For $E_b=0$ and odd $J$, reversing the signs of all voltages, charges and polarizations leaves the equations unchanged. The reversed sine is the same sine half a period later. A steady state that maps onto itself under this operation has zero mean $V_r$. The simulation gave zero offset for grading with symmetric leakage. In this model a gradient in the even energy coefficients does not by itself give such a state an offset; that takes an odd ingredient, such as a built-in field or asymmetric leakage. In a real film the gradient may itself make the leakage asymmetric, through the unequal fields in the layers; the last section estimates this.

### Asymmetric leakage

Take a leakage law that increases with voltage and vanishes at zero voltage:

$$J=J_s\left(e^{V_f/v_p}-e^{-V_f/v_n}\right).$$

If $C_0$ is much larger than the film's effective capacitance, the ripple on $V_r$ is small and $V_f\approx -v+a\sin\omega t$, with $v=\langle V_r\rangle$. The average of $e^{z\sin\theta}$ over a cycle is the modified Bessel function $I_0(z)$, which is even in $z$. Hence

$$\langle J\rangle=J_s\left[e^{-v/v_p}I_0(a/v_p)-e^{v/v_n}I_0(a/v_n)\right].$$

This decreases steadily with $v$, so there is one balance point. Without bleed it lies at $\langle J\rangle=0$. Equating the two terms and taking logarithms,

$$-\frac{v}{v_p}+\ln I_0(a/v_p)=\frac{v}{v_n}+\ln I_0(a/v_n),$$

$$v=\frac{\ln I_0(a/v_p)-\ln I_0(a/v_n)}{1/v_p+1/v_n}.$$

Neither $J_s$ nor $C_0$ appears. Without bleed, a weaker leakage of the same shape gives the same final offset, but later.

For small $a$, $\ln I_0(z)\approx z^2/4$. The numerator becomes $(a^2/4)(1/v_p^2-1/v_n^2)$, and factoring the difference of squares leaves

$$v\approx\frac{a^2}{4}\left(\frac1{v_p}-\frac1{v_n}\right).$$

For large $a$, $I_0(z)\approx e^z/\sqrt{2\pi z}$, so

$$v\approx\frac{a(1/v_p-1/v_n)-\tfrac12\ln(v_n/v_p)}{1/v_p+1/v_n}.$$

The offset thus starts quadratically and ends nearly linear in the drive.

### Numbers for your film

Take $v_p=0.40$ V, $v_n=0.50$ V, $J_s=10^{-8}$ A/cm² and $A=10^{-4}$ cm², with no bleed. At $a=2.5$ V the Bessel functions are 84.50 and 27.24, so

$$v=\frac{\ln 84.50-\ln 27.24}{2.5+2.0}\ \text{V}=\frac{1.132}{4.5}\ \text{V}=0.252\ \text{V}.$$

The full circuit simulation, with switching layers and a built-in field, gives 0.249 V. Since 1 mV on 100 nF corresponds to 1 μC/cm² here, the apparent offset is **249 μC/cm²** (2.49 C/m²). The loop's half height is 27 μC/cm², and the film's true mean displacement is $-0.3$ μC/cm².

The offset does act on the film: it puts a mean voltage of $-0.249$ V across it. A real polarization change can follow, but it is a response to the offset and far smaller than the reading.

The 3 mV gap between formula and simulation comes mostly from the ripple, which lowers the film's voltage amplitude to 2.473 V. With that value the formula gives 0.2485 V. There is also a strict bound. Write $V_f=V-v-r(t)$ with $|r|\le\delta$, and let $g(u)=\langle J(V-u)\rangle$, which decreases with $u$. Because $J$ increases,

$$g(v+\delta)\le\langle J(V_f)\rangle=0\le g(v-\delta).$$

The zero of $g$, which is the ripple-free offset, therefore lies within $\delta$ of $v$. Here $\delta=27.5$ mV.

### How it builds up

Averaging the node equation over a cycle, and neglecting the small change of $A\langle D\rangle$ beside that of $C_0v$, gives

$$C_0\frac{dv}{dt}=A\langle J\rangle-\frac{v}{R_0}.$$

Just after zeroing, $v\approx0$. If the ripple and the small offset left by the zeroing are neglected, $P_{app}$ grows at the rate

$$\langle J\rangle=10^{-8}(84.50-27.24)\ \text{A/cm}^2=0.573\ \text{μC/cm}^2\text{ per second}.$$

That is about $6\times10^{-4}$ μC/cm² per cycle, so once the first cycle has set the film's state, a single loop looks closed.

Near the final state without bleed, the two terms of $\langle J\rangle$ are equal in size, and

$$-\frac{d\langle J\rangle}{dv}=J_se^{-v/v_p}I_0(a/v_p)\left(\frac1{v_p}+\frac1{v_n}\right)\approx2.03\times10^{-6}\ \text{A/(cm}^2\text{V)}.$$

Multiplied by $A$ this is a conductance of $2.03\times10^{-10}$ S, and the settling time is $C_0$ divided by it, 493 s. The ripple, neglected here, lengthens it to about 525 s.

To test the averaged equation I multiplied the leakage by 5000 and started the equation from the simulated mean of the fifth cycle, using the simulated film amplitude. At cycle 150 the simulation gave 0.1905 V and the equation 0.1911 V.

### How to tell

- **Change $C_0$, keeping film, drive and $R_0$ fixed.** The leakage balance fixes a voltage, so $P_{app}$ scales with $C_0$. With 200 nF and no bleed, the simulated offset was 0.250 V, or 500 μC/cm². A fixed film charge would give the same $P_{app}$ on either capacitor. Wait for the steady state each time; the settling time also grows with $C_0$.
- **Zero the capacitor and watch.** A leakage offset returns over many cycles. An offset due to the state at zeroing appears at once.
- **Change the bleed.** The simulated offset falls from 249 mV without bleed to 43 mV at 1 GΩ and 0.53 mV at 10 MΩ. An oscilloscope input of 1 to 10 MΩ connected directly across $C_0$ is such a bleed. The leakage assumed here could then not explain your loop; a much larger leakage or an error of the readout would be needed. A bleed also removes the memory of zeroing, so this test alone does not separate those two causes.
- **Turning the film over does not decide.** It exchanges $v_p$ and $v_n$, and the simulated offset became $-0.249$ V. A polar film would be expected to reverse its sign as well.

Check the source and the amplifier too. Without bleed, $\langle J\rangle=0$ fixes the mean film voltage, so a dc error of the source appears in full on $C_0$. In this example 10 mV would add 10 μC/cm². An amplifier's input bias current also charges the node: here 10 pA would shift the offset by about 50 mV, or 50 μC/cm².

### How far this carries over to a real film

The layer remanences of 12 to 18 μC/cm² and leakage of a few μA/cm² at 2.5 V are meant as rough typical values for ferroelectric doped HfO2. The permittivity of 30 is only the background part: the switching polarization also responds linearly, which brings the model film's static small-signal permittivity near zero voltage to between about 70 and 100, depending on which way it is polarized, higher than is typical. This affects the loop's shape and height but does not enter the offset formula. The static coercive field of 0.7 MV/cm is that of an isolated layer; without a built-in field, the simulated loop at 1 kHz crosses zero displacement at about 1.1 MV/cm. The leakage asymmetry is chosen, not derived from the gradient, so 249 μC/cm² illustrates the mechanism and does not predict a particular sample.

The peak film voltage divided by the thickness is about 2.75 MV/cm if the ripple is neglected, against a rough breakdown field of 4 MV/cm. This is an average over the layers: the one with the smallest remanence sees about 3.7 MV/cm, close to breakdown, so a real film graded this strongly might not survive this drive for long. Adding symmetric Fowler-Nordheim tunnelling through a rough 2 eV barrier, with a tunnelling mass of 0.2 electron masses, lowers the formula's offset from 0.252 to 0.233 V in the zero-temperature form, and to about 0.22 V with the thermal spread of the electrons at 300 K. This result is very sensitive to both values: a mass of 0.15, or a barrier of 1.8 eV, would bring the offset below 0.1 V. The large offset therefore requires that symmetric tunnelling stay weak beside the asymmetric leakage.

In a graded film, however, tunnelling need not be symmetric: electrons enter through the high-field layer for one polarity and through the low-field layer for the other. A semiclassical (WKB) estimate with the model's layer fields, the same barrier and the same mass, neglecting the ripple, gives an offset of about $-0.03$ or $+0.26$ V at zero temperature, depending on the order of the layers, and about $-0.08$ or $+0.28$ V with the electrons' thermal spread at 300 K. With symmetric leakage ($v_p=v_n=0.45$ V) and no built-in field, it still gives about 0.11 V in size at zero temperature and 0.16 V at 300 K. A gradient can thus cause an offset by making the conduction asymmetric, but that offset is still not a reading of static polarization. These values are as sensitive to barrier and mass as tunnelling itself. At 85 °C, with $v_p$ and $v_n$ scaled with absolute temperature and a rough activation energy of 0.5 eV for $J_s$, the ripple-free formulas give an offset of 0.246 V and a settling time of 57 s.

The assumption most open to doubt is that $J$ depends on the instantaneous voltage alone. Charge trapped between layers could reach a few times $\varepsilon V/d\approx 7$ μC/cm², plus the jump in polarization between the layers. If one of the three layers held nearly all the voltage, which at 7.5 MV/cm is already beyond breakdown, the model gives about 25 to 40 μC/cm² with the layers polarized alike and up to about 70 μC/cm² with them opposed. As a displacement that stays well below 249 μC/cm², but it could also alter $J$, an effect I have not sized. The closed formula would then fail, while the balance $\langle V_r\rangle/R_0=A\langle J\rangle$ would still hold in any periodic steady state, with $J$ the actual conduction current density reaching the node. The numerical output below lists the remaining values.

## Computed values

```
film: 10 nm, area 1e-04 cm2, eps_r 30
layer remanence: [12.0, 15.0, 18.0] uC/cm2
static coercive field 0.70 MV/cm
built-in field 0.30 MV/cm
Khalatnikov coefficient 1e+04 ohm m
drive 2.5 V at 1 kHz, C_ref 100 nF
film linear capacitance 266 pF
leakage: Js 1e-08 A/cm2, vp 0.4 V, vn 0.5 V
J(+2.5 V) 5.18e-06 A/cm2
J(-2.5 V) -1.48e-06 A/cm2
I0(a/vp) 84.50, I0(a/vn) 27.24
-- no leakage
50 kohm bleed: mean D 1.87 uC/cm2
  apparent mean 0.0000 uC/cm2 (magnitude)
  loop midpoint -1.37 uC/cm2
no bleed, zeroed at +15 uC/cm2: -13.01 uC/cm2
no bleed, zeroed at -15 uC/cm2: 16.72 uC/cm2
  difference 29.73 uC/cm2
-- symmetric leakage (vp = vn = 0.45 V), no bleed
grading only: 0.0000 uC/cm2 (magnitude)
with built-in field: 1.13 uC/cm2
-- asymmetric leakage, no bleed
offset, Bessel formula at 2.5 V: 0.2516 V
offset, circuit simulation: 0.2486 V
film half swing 2.4727 V, largest ripple 27.5 mV
Bessel formula at that half swing: 0.2485 V
apparent offset 248.6 uC/cm2
loop half height 27.3 uC/cm2
true mean D -0.34 uC/cm2
C_ref doubled: 0.2501 V, 500.2 uC/cm2, ratio 2.012
film reversed: -0.2486 V
R0 1e+09 ohm: simulated 43.097 mV, formula 43.015 mV, 43.10 uC/cm2
R0 1e+07 ohm: simulated 0.534 mV, formula 0.533 mV, 0.53 uC/cm2
offset at 0.1 V drive 1.242 mV, quadratic law 1.250 mV
local power of drive: 1.99 at 0.1 V, 1.11 at 2.5 V
initial growth 0.573 uC/cm2 per s
  per cycle 5.73e-04 uC/cm2
final settling time 493 s
-- build-up test, leakage x 5000
cycle 51: simulated 0.0945 V, averaged equation 0.0950 V
cycle 150: simulated 0.1905 V, averaged equation 0.1911 V
-- neglected effects
peak field 2.75 MV/cm, rough breakdown 4.0 MV/cm
tunnelling: barrier 2.0 eV, mass 0.2 m_e (rough)
  at -2.75 V: 6.72e-07 A/cm2, leakage law 2.45e-06 A/cm2
  offset with tunnelling added 0.2330 V
85 C, vp and vn scaled with T from 300 K: offset 0.2460 V
  settling 57.1 s (activation 0.5 eV, rough)
trapped-charge scale eps*E at 2.5 V: 6.64 uC/cm2
```
